# The Liechtenstein DFT+U Functional, Its Dudarev Limit and Anisotropic Exchange: test program

```python
"""Result under test: for a shell l (M = 2l+1 orbitals) with density matrix D,
  E_ee - E_dc = (U-J)/2 (N - Tr D^2)
                + 1/2 sum_{K>=1} [ h_K |rho_K|^2 - x_K |D_K|^2 ].
E_ee: Hartree-Fock energy of the screened interaction with Slater parameters F^k;
E_dc: fully localized double counting; rho: spin-traced D; subscript K: the part
of multipole rank K; h_K, x_K: direct and exchange coefficients built from F^k.
The first term is Dudarev's functional. Energies are in eV.
Array convention: D[m, s, m', s'] = <c^dagger_{m's'} c_{ms}>.
"""
from itertools import combinations, permutations
from math import factorial
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq, minimize
from scipy.special import lpmv
from sympy.physics.wigner import wigner_3j, wigner_6j

rng = np.random.default_rng(7)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])

# ---------- angular quadrature and the interaction from its definition ----------
nodes, weights = np.polynomial.legendre.leggauss(14)
phi_1d = 2 * np.pi * np.arange(28) / 28
COS, PHI = [g.ravel() for g in np.meshgrid(nodes, phi_1d, indexing="ij")]
WEIGHT = np.repeat(weights, 28) * 2 * np.pi / 28


def harmonic(l, m):
    n = abs(m)
    norm = np.sqrt((2*l + 1) / (4*np.pi) * factorial(l - n) / factorial(l + n))
    y = norm * lpmv(n, l, COS) * np.exp(1j * n * PHI)
    return y if m >= 0 else (-1)**n * y.conj()


def interaction(l, slater):
    """V[a,b,c,d] = <ab|v|cd> in the basis m = -l..l."""
    M = 2*l + 1
    Y = np.array([harmonic(l, m) for m in range(-l, l + 1)])
    V = np.zeros((M,) * 4, complex)
    for k, F in slater.items():
        for q in range(-k, k + 1):
            C = np.sqrt(4*np.pi / (2*k + 1)) * harmonic(k, q)
            left = (Y.conj() * (WEIGHT * C)) @ Y.T
            right = (Y.conj() * (WEIGHT * C.conj())) @ Y.T
            V += F * np.einsum("ac,bd->abcd", left, right)
    return V


def averages(V):
    """U and J from the means over orbital pairs."""
    M = len(V)
    direct = np.einsum("abab->", V).real
    exchange = np.einsum("abba->", V).real
    U = direct / M**2
    return U, U - (direct - exchange) / (M * (M - 1))


def e_ee(V, D):
    rho = np.einsum("asbs->ab", D)
    hartree = np.einsum("abcd,db->ac", V, rho)
    fock = np.einsum("abcd,dtas->btcs", V, D)
    return 0.5 * (np.einsum("ac,ca->", hartree, rho)
                  - np.einsum("btcs,csbt->", fock, D)).real


def e_dc(U, J, D):
    spin = np.einsum("asat->st", D)
    N = np.trace(spin).real
    moment = np.array([np.trace(spin @ s).real for s in PAULI])
    return U*N*(N - 1)/2 - J*(N**2 + moment @ moment)/4 + J*N/2


def e_liecht(V, U, J, D):
    return e_ee(V, D) - e_dc(U, J, D)


def e_dudarev(U, J, D):
    N = np.einsum("asas->", D).real
    return (U - J)/2 * (N - np.sum(abs(D)**2))


# ---------- derived multipole form ----------
def tensors(l):
    """Orthonormal tensor operators T[K][q] of the shell."""
    M = 2*l + 1
    result = []
    for K in range(2*l + 1):
        T = np.zeros((2*K + 1, M, M))
        for q in range(-K, K + 1):
            for m in range(-l, l + 1):
                if abs(m - q) <= l:
                    w = float(wigner_3j(l, K, l, -m, q, m - q))
                    T[q + K, m + l, m - q + l] = (-1)**(l-m)*np.sqrt(2*K+1)*w
        result.append(T)
    return result


def coefficients(l, slater, U, J):
    M = 2*l + 1
    r = {k: M**2 * float(wigner_3j(l, k, l, 0, 0, 0))**2 for k in slater}
    h = np.array([slater.get(K, 0.0) * r.get(K, 0.0) / (2*K + 1)
                  for K in range(2*l + 1)])
    X = np.array([sum(F * r[k] * (-1)**K * float(wigner_6j(l, l, k, l, l, K))
                      for k, F in slater.items()) for K in range(2*l + 1)])
    return h, X - (U - J)


def e_aniso(T, h, x, D):
    total = 0.0
    for K in range(1, len(T)):
        part = np.einsum("qab,asbt->qst", T[K], D)
        charge = np.einsum("qss->q", part)
        total += 0.5*(h[K]*np.sum(abs(charge)**2) - x[K]*np.sum(abs(part)**2))
    return total


def random_unitary(n):
    A = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return np.linalg.qr(A)[0]


def random_density(M):
    W = random_unitary(2*M)
    return ((W * rng.random(2*M)) @ W.conj().T).reshape(M, 2, M, 2)


def transform(W, D):
    M = D.shape[0]
    return (W @ D.reshape(2*M, 2*M) @ W.conj().T).reshape(D.shape)


identity_error = 0.0
for l, slater in [(1, {0: 3.1, 2: 5.3}), (2, {0: 3.7, 2: 8.1, 4: 4.4}),
                  (3, {0: 5.2, 2: 9.3, 4: 6.4, 6: 4.1})]:
    V = interaction(l, slater)
    U, J = averages(V)
    J_formula = (2*l+1)/(2*l) * sum(F * float(wigner_3j(l, k, l, 0, 0, 0))**2
                                  for k, F in slater.items() if k)
    assert abs(U - slater[0]) < 1e-10 and abs(J - J_formula) < 1e-10
    T = tensors(l)
    h, x = coefficients(l, slater, U, J)
    # the coefficients must not depend on F0
    h2, x2 = coefficients(l, {**slater, 0: slater[0] + 2}, U + 2, J)
    assert np.allclose(h[1:], h2[1:]) and np.allclose(x[1:], x2[1:])
    for _ in range(4):
        D = random_density(2*l + 1)
        gap = (e_liecht(V, U, J, D) - e_dudarev(U, J, D)
               - e_aniso(T, h, x, D))
        identity_error = max(identity_error, abs(gap))
assert identity_error < 1e-9

# ---------- model d shell ----------
l, M = 2, 5
U_in, J_in, ratio = 4.0, 0.8, 0.625
F2 = 14 * J_in / (1 + ratio)
slater = {0: U_in, 2: F2, 4: ratio * F2}
V = interaction(l, slater)
U, J = averages(V)
assert abs(U - U_in) < 1e-10 and abs(J - J_in) < 1e-10
Ueff = U - J
T = tensors(l)
h, x = coefficients(l, slater, U, J)

# factorized energy against a three-electron antisymmetric wavefunction
orbs = random_unitary(2*M)[:, :3]
psi = np.zeros((2*M,) * 3, complex)
for p in permutations(range(3)):
    sign = np.linalg.det(np.eye(3)[list(p)])
    psi += sign * np.einsum("i,j,k->ijk", *[orbs[:, i] for i in p]) / np.sqrt(6)
psi = psi.reshape(M, 2, M, 2, 2*M)
v_psi = np.einsum("abcd,csdtx->asbtx", V, psi)
many_body = 3 * np.vdot(psi, v_psi).real
D_det = (orbs @ orbs.conj().T).reshape(M, 2, M, 2)
assert abs(many_body - e_ee(V, D_det)) < 1e-9

# invariance under physical rotations, but not under general orbital unitaries
ms = np.arange(-l, l + 1)
Lz = np.diag(ms).astype(complex)
Lp = np.diag(np.sqrt(l*(l+1) - ms[:-1]*(ms[:-1] + 1)), -1).astype(complex)
L = np.array([(Lp + Lp.T)/2, (Lp - Lp.T)/2j, Lz])
D = random_density(M)
E0 = e_liecht(V, U, J, D)
axis = rng.normal(size=3)
R_orb = np.kron(expm(-1j*np.einsum("i,iab->ab", axis, L)), np.eye(2))
R_spin = np.kron(np.eye(M), expm(-0.5j*np.einsum("i,iab->ab", axis, PAULI)))
assert abs(e_liecht(V, U, J, transform(R_orb, D)) - E0) < 1e-9
assert abs(e_liecht(V, U, J, transform(R_spin, D)) - E0) < 1e-9
W_gen = np.kron(random_unitary(M), np.eye(2))
assert abs(e_liecht(V, U, J, transform(W_gen, D)) - E0) > 1e-4

# rank-one charge multipole is the orbital moment
rho = np.einsum("asbs->ab", D)
L_mean = np.einsum("iab,ba->i", L, rho).real
rank1 = np.sum(abs(np.einsum("qab,ab->q", T[1], rho))**2)
L_factor = 3 / (l*(l + 1)*(2*l + 1))
assert abs(rank1 - L_factor * (L_mean @ L_mean)) < 1e-10

# ---------- averages over a finite unitary 2-design in dimension 5 ----------
omega = np.exp(2j*np.pi/5)
j_idx, k_idx = np.meshgrid(range(5), range(5), indexing="ij")
symplectic = []
for beta in range(1, 5):
    inverse = pow(2*beta, -1, 5)
    for al in range(5):
        for ep in range(5):
            power = inverse * (al*k_idx**2 - 2*j_idx*k_idx + ep*j_idx**2)
            symplectic.append(omega**(power % 5) / np.sqrt(5))
for al in range(1, 5):
    for ga in range(5):
        S = np.zeros((5, 5), complex)
        for k in range(5):
            S[al*k % 5, k] = omega**(3*al*ga*k*k % 5)
        symplectic.append(S)
shift, clock = np.roll(np.eye(5), 1, axis=0), np.diag(omega**np.arange(5))
weyl = [np.linalg.matrix_power(shift, a) @ np.linalg.matrix_power(clock, b)
        for a in range(5) for b in range(5)]
design = np.array([w @ s for w in weyl for s in symplectic])
flat = design.reshape(len(design), 25)
frame = np.mean([np.mean(abs(flat[i:i+300].conj() @ flat.T)**4)
                 for i in range(0, len(flat), 300)])
assert abs(frame - 2) < 1e-9      # defining value of a 2-design


def collinear(up, down):
    D = np.zeros((M, 2, M, 2), complex)
    D[:, 0, :, 0], D[:, 1, :, 1] = up, down
    return D


def random_block():
    W = random_unitary(M)
    return (W * rng.random(M)) @ W.conj().T


def E_col(up, down):
    return e_liecht(V, U, J, collinear(up, down))


n_up, n_dn = random_block(), random_block()
zero = np.zeros((M, M))
ups = design @ n_up @ design.conj().transpose(0, 2, 1)
dns = design @ n_dn @ design.conj().transpose(0, 2, 1)
shared = np.mean([E_col(a, b) for a, b in zip(ups, dns)])
same_spin = np.mean([E_col(a, zero) + E_col(zero, b) for a, b in zip(ups, dns)])
mu, md = ups.mean(axis=0), dns.mean(axis=0)
independent = same_spin + E_col(mu, md) - E_col(mu, zero) - E_col(zero, md)
dudarev = e_dudarev(U, J, collinear(n_up, n_dn))
opposite = M*J/(M + 1) * (np.trace(n_up @ n_dn)
                          - np.trace(n_up)*np.trace(n_dn)/M).real
assert abs(shared - dudarev - opposite) < 1e-9
assert abs(independent - dudarev) < 1e-9
assert abs(opposite) > 1e-4


# ---------- potential ----------
def potential(D):
    v = -Ueff * D + Ueff/2 * np.einsum("ab,st->asbt", np.eye(M), np.eye(2))
    for K in range(1, 2*l + 1):
        part = np.einsum("qab,asct,qcd->bsdt", np.zeros((1, M, M)), D,
                         np.zeros((1, M, M)))
        comp = np.einsum("qab,asbt->qst", T[K], D)
        part = part + np.einsum("qab,qst->asbt", T[K], comp)
        charge = np.einsum("asbs->ab", part)
        v = v + h[K]*np.einsum("ab,st->asbt", charge, np.eye(2)) - x[K]*part
    return v


change = random_density(M) - random_density(M)
step = 1e-3
slope = (e_liecht(V, U, J, D + step*change)
         - e_liecht(V, U, J, D - step*change)) / (2*step)
assert abs(slope - np.einsum("asbt,btas->", potential(D), change).real) < 1e-7

# ---------- real orbitals ----------
s = 1/np.sqrt(2)
names = ["xy", "yz", "z2", "xz", "x2-y2"]
real_orb = np.array([[1j*s, 0, 0, 0, -1j*s], [0, 1j*s, 0, 1j*s, 0],
                     [0, 0, 1, 0, 0], [0, s, 0, -s, 0], [s, 0, 0, 0, s]])
sin = np.sqrt(1 - COS**2)
cx, cy, cz = sin*np.cos(PHI), sin*np.sin(PHI), COS
shape = np.sqrt(15/(4*np.pi)) * np.array(
    [cx*cy, cy*cz, (3*cz**2 - 1)/(2*np.sqrt(3)), cx*cz, (cx**2 - cy**2)/2])
assert np.allclose(real_orb @ np.array([harmonic(2, m) for m in ms]), shape)
C = real_orb
V_real = np.einsum("ia,jb,abcd,kc,ld->ijkl", C.conj(), C.conj(), V, C, C,
                   optimize=True).real
U_pair = np.einsum("abab->ab", V_real)
J_pair = np.einsum("abba->ab", V_real)


def electron(i, angle):
    state = np.outer(C[i], [np.cos(angle/2), np.sin(angle/2)])
    return np.einsum("as,bt->asbt", state, state.conj())


# one xy-up electron: levels of the correction potential
v1 = potential(electron(0, 0.0))
levels = np.einsum("ia,asbt,ib->ist", C.conj(), v1, C)
up, down = levels[:, 0, 0].real, levels[:, 1, 1].real
assert abs(up[0] + Ueff/2) < 1e-9
assert np.allclose(up[1:], (U_pair - J_pair)[0, 1:] - Ueff/2)
assert np.allclose(down, U_pair[0] - U/2 - J/2)
assert abs(up[1:].mean() - Ueff/2) < 1e-9 and abs(down.mean() - Ueff/2) < 1e-9

# two electrons with spins at a relative angle
pairs = list(combinations(range(M), 2))
for a, b in pairs:
    for angle in (0.0, 1.1, np.pi):
        D2 = electron(a, 0.4) + electron(b, 0.4 + angle)
        predicted = (U_pair[a, b] - U
                     - (J_pair[a, b] - J)*np.cos(angle/2)**2)
        assert abs(e_liecht(V, U, J, D2) - predicted) < 1e-9
        assert abs(e_dudarev(U, J, D2)) < 1e-9
parallel = {(a, b): U_pair[a, b] - J_pair[a, b] - Ueff for a, b in pairs}
assert abs(np.mean(list(parallel.values()))) < 1e-9
assert all(J_pair[a, b] < J for a, b in pairs)

# equilibrium angle in perpendicular orbital-selective fields
field, field_angle = 0.5, np.pi/2


def equilibrium(a, b, anisotropic):
    def energy(t):
        D2 = electron(a, t[0]) + electron(b, t[1])
        interaction_part = e_dc(U, J, D2) + (
            e_liecht(V, U, J, D2) if anisotropic else e_dudarev(U, J, D2))
        zeeman = -field/2*(np.cos(t[0] - field_angle/2)
                           + np.cos(t[1] + field_angle/2))
        return interaction_part + zeeman
    fit = minimize(energy, [0.3, -0.2], method="Nelder-Mead",
                   options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 2000})
    return fit.x[0] - fit.x[1]


def angle_formula(exchange):
    return brentq(lambda t: exchange*np.sin(t)
                  - field*np.sin((field_angle - t)/2), 0, field_angle)


angles = {}
for a, b in [(3, 1), (0, 4)]:
    for flag, exchange in [(False, J), (True, J_pair[a, b])]:
        found = equilibrium(a, b, flag)
        # a minimum located from energies is sharp only to ~1e-7 rad
        assert abs(found - angle_formula(exchange)) < 1e-5
        angles[a, b, flag] = np.degrees(found)

# ---------- output ----------
print(f"Largest error of the decomposition, p, d, f shells: {identity_error:.1e} eV")
print(f"Model d shell: U = {U:.3f} eV, J = {J:.3f} eV, U-J = {Ueff:.3f} eV")
print(f"F4/F2 = {ratio:.3f}, F2 = {F2:.4f} eV, F4 = {ratio*F2:.4f} eV")
for K in range(1, 5):
    print(f"K={K}: h = {h[K]:.4f}, x = {x[K]:.4f}, 2h-x = {2*h[K]-x[K]:.4f},"
          f" h-x = {h[K]-x[K]:.4f} eV")
print(f"Coefficient of |L|^2 in the energy: {-x[1]*L_factor/4:.5f} eV")
print(f"Random collinear D: Dudarev energy = {dudarev:.5f} eV")
print(f"  unaveraged Liechtenstein energy = {E_col(n_up, n_dn):.5f} eV")
print(f"  average, shared rotations = {shared:.5f} eV")
print(f"  average, independent rotations = {independent:.5f} eV")
print(f"  opposite-spin J term = {opposite:.5f} eV")
print(f"One xy-up electron: occupied level = {up[0]:.4f} eV")
print(f"  Dudarev level of every empty orbital = {Ueff/2:.4f} eV")
for i, name in enumerate(names):
    first = "occupied" if i == 0 else f"{up[i]:.4f} eV"
    print(f"  {name}: up {first}, down {down[i]:.4f} eV")
print(f"Same-orbital repulsion U_aa = {U_pair[0, 0]:.4f} eV")
for a, b in pairs:
    print(f"Pair {names[a]},{names[b]}: U_ab = {U_pair[a,b]:.4f}, J_ab = "
          f"{J_pair[a,b]:.4f}, parallel-spin E_L = {parallel[a,b]:.4f} eV")
mean_J = np.mean([J_pair[a, b] for a, b in pairs])
print(f"Mean J_ab over distinct real pairs = {mean_J:.4f} eV")
print(f"Field splitting b = {field:.3f} eV, angle between fields = "
      f"{np.degrees(field_angle):.1f} deg")
for a, b in [(3, 1), (0, 4)]:
    print(f"Spin angle {names[a]},{names[b]}: Dudarev {angles[a,b,False]:.2f} deg,"
          f" Liechtenstein {angles[a,b,True]:.2f} deg")
print("OK")
```

It prints:

```
Largest error of the decomposition, p, d, f shells: 7.6e-14 eV
Model d shell: U = 4.000 eV, J = 0.800 eV, U-J = 3.200 eV
F4/F2 = 0.625, F2 = 6.8923 eV, F4 = 4.3077 eV
K=1: h = 0.0000, x = 0.9641, 2h-x = -0.9641, h-x = -0.9641 eV
K=2: h = 1.9692, x = 0.7297, 2h-x = 3.2088, h-x = 1.2396 eV
K=3: h = 0.0000, x = -0.4132, 2h-x = 0.4132, h-x = 0.4132 eV
K=4: h = 0.6838, x = 1.3724, 2h-x = -0.0049, h-x = -0.6886 eV
Coefficient of |L|^2 in the energy: -0.02410 eV
Random collinear D: Dudarev energy = 2.77161 eV
  unaveraged Liechtenstein energy = 2.56605 eV
  average, shared rotations = 2.74661 eV
  average, independent rotations = 2.77161 eV
  opposite-spin J term = -0.02499 eV
One xy-up electron: occupied level = -1.6000 eV
  Dudarev level of every empty orbital = 1.6000 eV
  xy: up occupied, down 2.5143 eV
  yz: up 1.4623 eV, down 1.2796 eV
  z2: up 1.1868 eV, down 1.0960 eV
  xz: up 1.4623 eV, down 1.2796 eV
  x2-y2: up 2.2886 eV, down 1.8305 eV
Same-orbital repulsion U_aa = 4.9143 eV
Pair xy,yz: U_ab = 3.6796, J_ab = 0.6173, parallel-spin E_L = -0.1377 eV
Pair xy,z2: U_ab = 3.4960, J_ab = 0.7092, parallel-spin E_L = -0.4132 eV
Pair xy,xz: U_ab = 3.6796, J_ab = 0.6173, parallel-spin E_L = -0.1377 eV
Pair xy,x2-y2: U_ab = 4.2305, J_ab = 0.3419, parallel-spin E_L = 0.6886 eV
Pair yz,z2: U_ab = 4.0469, J_ab = 0.4337, parallel-spin E_L = 0.4132 eV
Pair yz,xz: U_ab = 3.6796, J_ab = 0.6173, parallel-spin E_L = -0.1377 eV
Pair yz,x2-y2: U_ab = 3.6796, J_ab = 0.6173, parallel-spin E_L = -0.1377 eV
Pair z2,xz: U_ab = 4.0469, J_ab = 0.4337, parallel-spin E_L = 0.4132 eV
Pair z2,x2-y2: U_ab = 3.4960, J_ab = 0.7092, parallel-spin E_L = -0.4132 eV
Pair xz,x2-y2: U_ab = 3.6796, J_ab = 0.6173, parallel-spin E_L = -0.1377 eV
Mean J_ab over distinct real pairs = 0.5714 eV
Field splitting b = 0.500 eV, angle between fields = 90.0 deg
Spin angle xz,yz: Dudarev 20.79 deg, Liechtenstein 25.58 deg
Spin angle xy,x2-y2: Dudarev 20.79 deg, Liechtenstein 39.01 deg
OK
```
